Parabolic quantum wells, the bare resonance and nonlocal plasmon models

**Question.** Electrons in a parabolic quantum well repel one another, and their repulsion flattens the well until its energy levels lie far closer together than those of the empty parabola. Why does uniform light nevertheless excite them only at the frequency of the empty parabola, and what does this demand of a nonlocal plasmon model?

**Answer.**

**The mechanism: internal forces cannot move the centre of mass**

Take N electrons of charge −e and the same mass m. They are free in the plane of the well and confined along z. With an external field E(t) along z the Hamiltonian is

H = Σᵢ [pᵢ²/2m + ½mω₀²zᵢ²] + ½Σᵢ≠ⱼ u(rᵢ − rⱼ) + eE(t) Σᵢ zᵢ.

The interaction u may have any strength and shape, provided it acts instantaneously and depends on separations only. The field is taken as uniform across the layer. It is the field inside the surrounding dielectric without the layer's own response, because that response is already contained in u.

Define the centre of mass Z = Σzᵢ/N and the total momentum P = Σpᵢz. Since all masses are equal, dZ/dt = P/(Nm). In dP/dt the pair forces cancel, because the force of j on i is opposite to that of i on j. The parabola contributes −mω₀²Σzᵢ = −Nmω₀²Z. This is the special property of a parabola: its total force depends on the positions only through their mean. Hence

dP/dt = −Nmω₀²Z − NeE,

d²Z/dt² + ω₀²Z = −eE/m.

The interaction has dropped out. A steady field E₀cos ωt away from resonance still drives Z = −(eE₀/m)cos ωt/(ω₀² − ω²), but the velocity is then a quarter period out of step with the field, and no net work is done over a cycle. Energy is absorbed only at ω₀.

If a term γΣzᵢ⁴ is added, the force becomes −4γΣzᵢ³, which is not a function of Z. The internal arrangement, and with it the interaction, then enters the motion.

**The quantum statement: one bright line**

With M = Nm and [Z, P] = iħ, define

A† = √(Mω₀/2ħ) [Z − iP/(Mω₀)].

Without the light, the two equations of motion are the commutators [H, Z] = −iħP/M and [H, P] = iħMω₀²Z. Therefore

[H, Z − iP/(Mω₀)] = −iħP/M + ħω₀Z = ħω₀[Z − iP/(Mω₀)],

so [H, A†] = ħω₀A†. Between two eigenstates a and b this reads

(E_b − E_a − ħω₀)⟨b|A†|a⟩ = 0.

So A† links only levels that differ by +ħω₀, and its adjoint A only levels that differ by −ħω₀. Light couples to NZ, and Z = √(ħ/2Mω₀)(A + A†). From every eigenstate, ground or excited, dipole transitions therefore change the energy by ±ħω₀ and by nothing else. The net absorption is proportional to ⟨AA†⟩ − ⟨A†A⟩ = 1, the same in every state, so neither the position nor the strength of the line depends on temperature.

Excitations of the internal motion exist as well, and their energies in general depend on the interaction, but uniform light does not create them. Three fermions on a line with repulsion 2/√(x² + 1), in units ħ = m = ω₀ = 1, show this by direct diagonalization. The bright line lies at 1.00000 with the full oscillator strength, while the lowest dark excitation lies at 1.8109; without interaction it would be at 2. With a term 0.02x⁴ for each particle, the strongest line is at 1.1468 without repulsion and at 1.1725 with it.

**The density moves rigidly**

A short uniform pulse gives each electron a momentum ħk, that is, it multiplies the state by exp(ikNZ). This operator is the exponential of a combination of A and A†. Under H these acquire only phases e^{±iω₀t}, so at a later time the exponent is a combination of Z and P. Its P part translates the whole state by

Z(t) = (ħk/mω₀) sin ω₀t,

and its Z part gives a phase factor that does not affect the density. Hence

n(z, t) = n₀(z − Z(t)),

for pulses of any strength. For the three fermions, a kick that displaces the density by 1.0 after a quarter period reproduces the shifted ground-state density within 3.3×10⁻⁶ of its peak. For weak light the first-order density is

n₁(z) = −Z n₀′(z).

A plasmon model must thus deliver the right frequency and also this shape.

**What a model must satisfy**

Consider first a fluid model with internal energy G[n], which contains pressure, repulsion and whatever else the model includes. Equilibrium requires δG/δn + v_ext = μ with v_ext = ½mω₀²z². For a small displacement ξ(z, t), conservation of particles gives n₁ = −(n₀ξ)′, and the linear equation of motion is

m ∂²ξ/∂t² = −∂_z ∫G″(z, z′) n₁(z′) dz′,

where G″ is the second functional derivative at n₀. If G has no preferred position, shifting the density by a shifts δG/δn by a. Differentiation with respect to a gives

∫G″(z, z′) n₀′(z′) dz′ = ∂_z(δG/δn) = −v_ext′ = −mω₀²z.

The last steps use equilibrium. For rigid motion ξ = X(t), n₁ = −Xn₀′, and the equation of motion becomes m d²X/dt² = ∂_z(−mω₀²z)X = −mω₀²X. The model passes when the functional that shapes the equilibrium is also the one that responds.

Mean-field subband models obey the same rule. Let the orbitals feel v_ext + w[n], where w moves along when the density moves. In a frame that follows Z(t), with ζ = z − Z, the parabola becomes ½mω₀²ζ² + mω₀²Zζ plus a constant, and the acceleration of the frame adds m(d²Z/dt²)ζ. The two linear terms cancel if d²Z/dt² = −ω₀²Z. The static orbitals then remain solutions in the moving frame, but only if the dynamic w is the static one carried along.

When a model breaks the rule, its error can be found from a force balance. After a kick to uniform velocity V, normal modes ω_j with shares f_j of the strength give

Z(t) = V Σ_j f_j sin(ω_j t)/ω_j = Vt − ⟨ω²⟩Vt³/6 + …

To leading order the layer is displaced rigidly by X = Vt, and its acceleration is −⟨ω²⟩X. So ⟨ω²⟩, averaged over oscillator strength, is the restoring acceleration per unit rigid displacement.

As an example, let the equilibrium contain the local exchange potential w_x(n), while the response omits its kernel f_x = dw_x/dn. The exchange potential then stays in place when the electrons move, and acts as an extra external well. The force per area on the displaced layer is

−∫n₁w_x′ dz = X∫f_x n₀′² dz,

because w_x′ = f_x n₀′. Exchange is attractive, f_x < 0, so this force pulls the layer back:

⟨ω²⟩ = ω₀² − (1/mN_s)∫f_x n₀′² dz > ω₀²,

with N_s the number of electrons per area.

**Hydrodynamics: two correct coefficients in conflict**

A hydrodynamic plasmon model adds to the electrostatic force a pressure term with coefficient β². Let μ(n) = (ħ²/2m)(3π²n)^{2/3} be the local Fermi energy and μ′ = dμ/dn. The repulsion energy obeys V_H″ = −(e²/ε)n, where ε is the permittivity of the dielectric. Inserting n₁ = −(n₀ξ)′ and integrating once, with no induced field outside the layer, gives V_H1′ = (e²/ε)n₀ξ. With a factor s on the pressure term, modes at frequency ω obey

mω²ξ = (e²/ε)n₀ξ − ∂_z[s μ′(n₀)(n₀ξ)′].

In a uniform gas this becomes ω² = e²n/(εm) + β²q². Since nμ′ = (2/3)μ = mv_F²/3, the coefficient is β² = s v_F²/3.

Equilibrium demands s = 1. A fast bulk plasmon demands something else. An electron of velocity v_x sees the frequency ω − qv_x, so in a field E it is displaced by eE/[m(ω − qv_x)²]. The longitudinal field of all these displacements is E = en⟨displacement per electron⟩/ε, which requires, with ω_p² = e²n/(εm),

1 = ω_p² ⟨1/(ω − qv_x)²⟩, or ω² ≈ ω_p² + 3⟨v_x²⟩q²

for small q. Over a filled Fermi sphere ⟨v_x²⟩ = v_F²/5, so β² = 3v_F²/5 and s = 9/5. Numerical solution of the dispersion relation at q = 0.03 ω_p/v_F gives 0.6001 v_F².

Now put this s into the inhomogeneous layer, whose density still follows from Thomas–Fermi equilibrium. There μ(n₀) + V_H + v_ext is constant, so two derivatives give

−(μ′n₀′)′ = mω₀² − e²n₀/ε.

For ξ = X the right-hand side of the mode equation is therefore

X{mω₀² + (s − 1)[mω₀² − e²n₀(z)/ε]}.

For s = 1 the bracket has no effect and rigid motion is a mode at ω₀. For s = 9/5 the force varies with z, and rigid motion is no longer a mode. Averaging over the density, with n̄ = ∫n₀²dz/N_s and the density n_f = εmω₀²/e² that would cancel the parabola, gives

⟨ω²⟩ = ω₀²[1 + (s − 1)(1 − n̄/n_f)].

The fault is not the value 3/5 but where it is applied. A fast compression along z shortens only one direction, so the momenta along z grow and the pressure P along z changes by −3Pξ′. In slow compression P ∝ n^{5/3} changes by −(5/3)Pξ′. The excess is −(4/3)Pξ′, and with P = (2/5)nμ it equals −(8/15)nμξ′ = −(s − 1)n²μ′ξ′. It is proportional to the strain ξ′. The repaired equation keeps s = 1 in the first pressure term and adds the excess separately:

mn₀ω²ξ = n₀{(e²/ε)n₀ξ − ∂_z[μ′(n₀ξ)′]} − ∂_z[(s − 1)n₀²μ′ξ′].

The new term vanishes for rigid motion and restores 3v_F²/5 in a uniform gas.

A local model without pressure, s = 0, has ω² = e²n₀(z)/(εm) at each z: a continuum instead of a line.

**Numbers for a well with InP-like electrons**

Take m = 0.08 electron masses and a static dielectric constant of 12.5, both rough values for InP, with ħω₀ = 10 meV (2.418 THz) and N_s = 5×10¹¹ cm⁻². The parabola is cancelled at n_f = 7.25×10¹⁶ cm⁻³. A slab of this density would be N_s/n_f = 69 nm thick. The Thomas–Fermi layer is wider, 2 × 44 = 88 nm, because its edges are gradual.

At 10 K the Hartree subbands E₀ and E₁ are only 1.93 meV apart, and four subbands each hold more than one percent of the electrons. The Hartree response built from these subbands nevertheless has its line at 10.0000 meV with the full strength, and again at 300 K. Light does not see the subband spacing, because the displaced charge produces a field that supplies the missing restoring force. Local exchange with its own kernel also gives 10.0000 meV. Without that kernel the line moves to 10.18 meV with 99.3 percent of the strength, and the root-mean-square energy is 10.19 meV; the force formula reproduces the excess of the mean square over (10 meV)² within 2 percent.

For hydrodynamics the Thomas–Fermi profile has n̄/n_f = 0.8833. The naive model with β² = 3v_F²/5 then gives

ħ√⟨ω²⟩ = 10 meV × √(1 + 0.8 × 0.1167) = 10.46 meV.

Its modes, computed separately, have the same root-mean-square energy; the main line is at 10.37 meV and carries 97.6 percent of the strength. Both the static-pressure model and the repaired model give 10.0000 meV with the full strength. The local model spreads its absorption up to 9.97 meV, with a root-mean-square energy of 10 meV × √0.8833 = 9.40 meV.

With ω₀ held fixed, the naive model's main line lies at 11.02, 10.37 and 10.14 meV for N_s = 2, 5 and 10×10¹¹ cm⁻². The reason is visible in

1 − n̄/n_f = ∫n₀(n_f − n₀)dz/(n_f N_s).

Once the centre is flat, the integral comes from the edges and hardly changes as the layer thickens, so the error of ⟨ω²⟩ falls as 1/N_s. The root-mean-square energies 11.06, 10.46 and 10.23 meV confirm this: their squares exceed 100 meV² by about 22, 9.3 and 4.7. The test is therefore most severe for thin layers, where nonlocal corrections matter most. The thinnest of these cases is also where a Thomas–Fermi profile is crudest, but the verdict on the model's consistency does not depend on that.

Passing the test does not make a model right. The static-pressure model passes, yet its bulk coefficient for fast plasmons is v_F²/3 instead of 3v_F²/5. The subband models pass although they omit correlation, which the theorem includes.

**How far a real well departs from the theorem**

Wide parabolic wells can be made by grading an alloy. The light needs a field component along z, which a plane wave at normal incidence lacks; oblique incidence or a grating can supply it. Several assumptions deserve numbers; the gap of 1.35 eV, the phonon data and the mobilities used here are rough.

The mass is not constant. In a nonparabolic band E = T − αT², with T = p²/2m, the inverse mass along z is (1/m)[1 − 2α(T + 2T_z)]. The frequency follows its square root and falls by the fraction α(⟨T⟩ + 2⟨T_z⟩). A two-band estimate is α = (1 − 0.08)²/(1350 meV), and the Hartree state has ⟨T⟩ = 4.67 and ⟨T_z⟩ = 1.65 meV, so the shift is −0.05 meV. Grading also makes the mass grow away from the centre. Suppose that it follows the gap E_g and that the gap rises twice as fast as the well energy V, so that m(z) = m(1 + 2V/E_g). The mean inverse mass then falls by the fraction 2⟨V⟩/E_g. The kinetic energy, now lower away from the centre, weakens the restoring force by the fraction 2⟨T⟩/E_g. Half the sum is the fractional fall of the frequency:

−10 meV × (23.87 + 4.67)/1350 = −0.21 meV.

The interaction is not instantaneous, because the lattice polarizes less readily in a static field than in one at 10 meV: the dielectric constant rises from 12.5 to 12.72. Static and moving repulsion no longer match, and the line shifts by −0.075 meV. Grading also changes the dielectric constant across the well, so the repulsion no longer depends on separation alone. If ε falls as ε(1 − bV) with b = 0.3 per eV, a rough value of the size found in AlGaAs, the frequency falls by about the fraction b⟨V⟩, a further −0.07 meV.

The parabola ends. Let it stop at ±60 nm, at a height of 189 meV, followed by a step of 150 meV and by donor sheets at ±75 nm, which exert no force between them. The total rise of 339 meV is a model value, not that of a particular alloy. In the ideal well, repulsion reduces the 189 meV to an effective 37.5 meV at 10 K. This is still enough: the finite well has its line within 0.01 meV of 10 meV, with practically the full strength. The third decimal depends on how the grid resolves the step. At 300 K, two percent of the electrons of the ideal well lie beyond 60 nm. In the finite well the single line then splits: without collisions it becomes several lines about 0.5 meV apart, the largest between about 10.3 and 11.8 meV, and none holds more than about a fifth of the strength. Which line is strongest changes with grid and box, between about 10.8 and 11.3 meV. The collision width of 3.6 meV given below merges these features into one band near 11 meV, about 5 meV wide. The theorem holds at any temperature, but this well does not stay parabolic for hot electrons.

If the in-plane transport time also governs the decay of the motion along z, which is only an estimate, collisions with impurities and phonons broaden the line by ħe/(mμ_e), where μ_e is the mobility: 0.29 meV for 50 000 cm²/Vs at 10 K, and 3.6 meV for 4000 cm²/Vs at 300 K. At oblique incidence the incident field is nearly uniform across the layer, which is only 0.25 percent of a wavelength thick. The moving layer also radiates, which broadens the line by about 0.04 meV at 45° to the normal inside the dielectric, and by more toward grazing angles. A grating is different, because its field varies over the grating period a. With q = 2π/a, the line of a layer deep inside the dielectric falls by about the fraction qN_s/(4n_f) when the period is much longer than the layer is thick and much shorter than the wavelength in the dielectric, about 35 μm. The formula gives 0.11 meV for a = 10 μm and 0.22 meV for 5 μm; the finite thickness of the layer reduces the latter to 0.21 meV. Image charges at a nearby surface change these values: for a = 10 μm and a layer 200 nm deep, the shift is about 0.19 meV under a continuous metal film and 0.03 to 0.04 meV under a bare surface. A longer period helps only up to a point. Retardation replaces q by q²/√(q² − k²), with k the wavevector of light in the dielectric, so for a deep layer the fall is smallest, about 0.06 meV, near a = 25 μm and grows again to about 0.11 meV at 34 μm.

The mass and lattice shifts add up, to first order, to about −0.34 meV, or about −0.4 meV with a graded dielectric constant. This is comparable to the 0.37 meV error of the naive hydrodynamic model and has the opposite sign. A measured line near 10 meV would therefore not by itself decide between the models. The sharp test is made on paper or in a computation: give the model an ideal parabola, let it find its own equilibrium density, and see whether uniform light returns ω₀ and a rigidly moving density. The numerical output below lists most of the values used here.

Numbers as computed

```
THREE FERMIONS, oscillator units, coupling 2
bright line 1.00000, share 1.00000
lowest dark excitation 1.8109
least share at +-w0 from 5 lowest states 1.00000
kick displacement 1.0, density error 3.3e-06
quartic 0.02: line 1.1468 without coupling
quartic 0.02: line 1.1725 with coupling 2
WELL, rough InP-like inputs
mass 0.08 m_e, eps_s 12.5, eps_inf 9.6
TO phonon 38 meV, gap 1.35 eV
E0 10.0 meV = 2.418 THz
sheet density 5.0e+11 cm^-2
flattening density 7.252e+16 cm^-3
SUBBAND MODELS, 10 K unless stated
Hartree subband spacing E1-E0 1.931 meV
subbands holding over 1 percent 4
Hartree + own kernel 10.0000 meV, share 1.0000
same at 300 K 10.0000 meV, share 1.0000
density at box wall / peak, at most 2.9e-11
finer grid: spacing shift -2.1e-06 meV
finer grid: line shift 9.9e-14 meV
exchange + own kernel 10.0000 meV, share 1.0000
exchange kernel dropped 10.181 meV, share 0.993
exchange kernel dropped, rms 10.192 meV
HYDRODYNAMIC MODELS
fast bulk coefficient 0.6001 vF^2, stiff 1.80
Thomas-Fermi half-width 43.99 nm
mid density / flattening density 0.9933
mean density / flattening density 0.8833
static pressure 10.0000 meV, share 1.0000
naive 3/5, 2e+11 cm^-2: line 11.017 meV, share 0.995, rms 11.061 meV
naive 3/5, 5e+11 cm^-2: line 10.365 meV, share 0.976, rms 10.456 meV
naive 3/5, 1e+12 cm^-2: line 10.135 meV, share 0.943, rms 10.231 meV
naive 3/5, smaller basis: shift 1.1e-11 meV
strain-only 3/5 10.0000 meV, share 1.0000
local response: 0 to 9.966 meV, rms 9.398 meV
NEGLECTED EFFECTS
kinetic energy 4.67 meV, along z 1.65 meV
mean well energy 23.87 meV
nonparabolic band shift -0.050 meV
graded mass shift -0.211 meV
eps at E0 12.716, lattice shift -0.075 meV
finite well: edge 60 nm, step 150 meV, donors 75 nm
bare parabola at edge 189.0 meV
with repulsion 37.5 (10 K), 56.3 meV (300 K)
ideal well, beyond edge: 3.9e-06 (10 K)
ideal well, beyond edge: 2.0e-02 (300 K)
finite well, 10 K: 10.0031 meV, share 1.0000
finite well, 300 K: 10.958 meV, share 0.194
mobility 50000 cm2/Vs: width 0.29 meV (10 K)
mobility 4000 cm2/Vs: width 3.62 meV (300 K)
field at well edge 0.0630 MV/cm
layer thickness / wavelength 0.00253
```
